Choosing the Absorption Coefficient That Best Exposes the Bottom of a Resist

A photoresist film is exposed from above. Its chemistry is driven by the energy it absorbs, and the deepest material has to be exposed through everything that lies above it. A resist that absorbs weakly lets the light reach the bottom but takes little from it there. A resist that absorbs strongly would use the light well, but the upper part has already consumed it. This problem finds the best compromise and the conditions under which it holds.

The film is flat and uniform and fills 0 ≤ z ≤ D, with z measured downward from the top face. The light falls on it at normal incidence and is not scattered. Neither face reflects, so the whole incident dose F₀, an energy per area, enters the film, and nothing returns from below. Until part (h), the absorption coefficient is also taken to stay constant during the exposure.

**(a) Let F(z) be the energy per area that passes depth z during the exposure. Express the absorbed energy per volume, w(z), through F(z) and the absorption coefficient α.**

Consider the thin layer between z and z + dz, and one unit of its area. The energy F(z) enters at the top and F(z + dz) leaves at the bottom. Light is neither scattered nor reflected, so the difference has been absorbed in the layer. The layer has volume dz per unit area, hence

w(z) dz = F(z) − F(z + dz) = −(dF/dz) dz,

w(z) = −dF/dz.

The minus sign makes w positive, because F decreases with depth.

The absorption coefficient is defined by the fraction of the arriving energy that a thin layer absorbs: this fraction is α dz. The absorbed energy per area is therefore αF dz, and division by dz gives

w(z) = αF(z).

The unit of α is an inverse length. Two different quantities are in play: α describes the material, while w depends also on how much light arrives. A strongly absorbing material in the dark absorbs nothing.

**(b) Find w at the bottom of the film as a function of α, F₀ and D, and explain its behaviour for very weak and very strong absorption.**

The two expressions for w in part (a) must agree, so

dF/dz = −αF.

Division by F and integration from 0 to z, with α the same at every depth, gives

ln F(z) − ln F(0) = −αz.

No light is reflected at the top face, so F(0) = F₀, and

F(z) = F₀ exp(−αz).

The absorbed energy density follows from w = αF:

w(z) = αF₀ exp(−αz).

At the bottom, z = D:

w(D) = αF₀ exp(−αD).

The factor α in front measures how readily the bottom material absorbs what reaches it. The exponential is the fraction of the dose that survives the passage through the film.

For αD ≪ 1 the exponential is close to 1 and w(D) ≈ αF₀. The bottom receives nearly the full dose but absorbs in proportion to α, so w(D) goes to zero with α. For αD ≫ 1 the exponential falls faster than the factor α grows, and w(D) again goes to zero, now because the bottom lies in shadow. Since w(D) is positive in between, there is a maximum at some finite α.

**(c) Keep F₀ and D fixed. Which α makes w(D) largest, how large is it then, and is this maximum global?**

Differentiate w(D) with respect to α by the product rule. The first factor contributes F₀ exp(−αD). The exponential contributes −D times itself, multiplied by αF₀. Together,

dw(D)/dα = F₀ exp(−αD) − αD F₀ exp(−αD) = F₀ (1 − αD) exp(−αD).

The dose and the exponential are positive, so the sign of the derivative is the sign of 1 − αD. Thus w(D) rises with α as long as αD < 1 and falls as soon as αD > 1. It follows that the one maximum, and the global one, lies at

α = 1/D.

Inserting this value gives

w_max = (1/D) F₀ exp(−1) = F₀/(eD).

The condition can be read as a balance. If α is raised by a small relative amount ε, the bottom material absorbs a larger share of the arriving light, by the relative amount ε. At the same time the arriving light is reduced by the relative amount αDε. Gain and loss cancel when αD = 1. The length 1/α is the depth at which the dose has fallen to 1/e, so at the optimum this penetration depth equals the film thickness.

The dose F₀ multiplies w(D) and does not affect the position of the maximum. A larger dose raises the energy density at the bottom, but it does not call for a different α.

**(d) Describe the film at the optimum: what fraction of the dose is transmitted and absorbed, how do top and bottom compare, and what is the absorbance on the base-ten scale?**

With αD = 1 the transmitted fraction is

F(D)/F₀ = exp(−1) = 0.3679,

and the absorbed fraction is 1 − 0.3679 = 0.6321. More than a third of the light passes through the film unused. A film that captured nearly all of it would have a poorly exposed bottom.

At the top face w(0) = αF₀, so

w(0)/w(D) = exp(αD) = e = 2.718.

The best exposure of the bottom is therefore not a uniform exposure. Uniformity improves as α is lowered, since the ratio exp(αD) then approaches 1, but below the optimum this is paid for with a lower energy density at the bottom.

The coefficient α belongs to the natural exponential. The absorbance on the base-ten scale is the number A₁₀ in F(D)/F₀ = 10^(−A₁₀). Taking the base-ten logarithm of exp(−αD) gives

A₁₀ = αD log₁₀ e = 0.4343 αD.

The optimum thus lies at an absorbance of 0.4343, not at 1. A film with A₁₀ = 1 has αD = 1/0.4343 ≈ 2.3 and is well past the maximum.

**(e) Would other depths also prefer α = 1/D? In what sense is the choice best for the film as a whole?**

At a fixed depth z > 0 the energy density is αF₀ exp(−αz). This is the function of part (c) with z in place of D, so it is largest at

α = 1/z.

Every point above the bottom has z < D and would gain if α were raised from 1/D towards its own optimum 1/z; at the top face w = αF₀ grows with α without limit. The point at half depth, for instance, prefers α = 2/D. No single α is best for all depths.

The bottom is nevertheless a sensible point to choose. For any fixed α > 0 the function αF₀ exp(−αz) decreases with z, so the least exposed point of the film is the bottom. Making w(D) as large as possible therefore makes the smallest energy density in the film as large as possible. If the resist works wherever the absorbed energy density exceeds some threshold, α = 1/D lets the whole depth reach that threshold with the smallest incident dose. The required dose follows from setting w(D) equal to the threshold w_th:

F₀ = w_th exp(αD)/α,

which is smallest where α exp(−αD) is largest.

These statements compare different materials at the same depth. They do not say that the bottom absorbs more than the rest of the film; it absorbs less than any other part.

**(f) How much is lost if α misses the optimum? Is it worse to absorb too much or too little?**

Let r = αD, so that r = 1 is the optimum. Dividing w(D) by its maximum gives

w(D)/w_max = αF₀ exp(−αD) · eD/F₀ = r exp(1 − r).

For a small error write r = 1 + δ and expand the exponential:

(1 + δ) exp(−δ) = (1 + δ)(1 − δ + δ²/2 − δ³/6 + …) = 1 − δ²/2 + δ³/3 + …

The terms linear in δ cancel, as they must at a maximum. An error of 20 % costs about δ²/2 = 2 %. The unexpanded formula gives 0.9771 of the maximum for α 20 % too low and 0.9825 for α 20 % too high. The cubic term explains the difference: it is positive for δ > 0 and negative for δ < 0.

This does not mean that too much absorption is the safer error in every comparison. Suppose α is wrong by a factor, so that r = exp(s) on one side and r = exp(−s) on the other, with s > 0. The logarithm of r exp(1 − r) is ln r + 1 − r, and its value on the high side minus that on the low side is

[s + 1 − exp(s)] − [−s + 1 − exp(−s)] = 2s − 2 sinh s < 0,

because sinh s > s for s > 0. Measured by factors, too much absorption is the worse error. Which side is safer depends on whether the uncertainty in α is an equal difference or an equal factor.

**(g) Take D = 0.50 µm, F₀ = 20 mJ/cm² and a vacuum wavelength λ = 250 nm as model parameters. Find the best α, the corresponding imaginary part κ of the refractive index, and the energy density at the bottom. Compare with other values of α.**

The best absorption coefficient is

α = 1/D = 1/(0.50 µm) = 2.0 µm⁻¹.

To translate it into κ, write the refractive index as n + iκ. With the time factor exp(−iωt), the field of the downward wave is proportional to

exp[2πi(n + iκ)z/λ] = exp(2πinz/λ) exp(−2πκz/λ).

The first factor is a phase. The second reduces the amplitude. The energy flow is proportional to the squared amplitude and falls as exp(−4πκz/λ). Comparison with exp(−αz) gives

α = 4πκ/λ.

At the optimum, then,

κ = λ/(4πD) = 250 nm/(4π · 500 nm) = 0.0398.

The real part n does not enter. A change of κ does in principle alter the reflection at the faces. If the medium outside has the same n as the film, the amplitude reflected at normal incidence is −iκ/(2n + iκ), and the reflected fraction is κ²/(4n² + κ²). For n ≥ 1 and κ = 0.0398 this is below 0.0004, so neglecting the reflected energy is consistent for such a matched film. The weak wave reflected at the bottom face still interferes with the downward wave and changes the local energy density inside the film by a relative amount of up to about κ/n, at most 4 %. At the bottom face itself the change is only about 0.1 % or less, because the two waves are there almost a quarter period out of phase. Against air the difference in n would cause a reflection that this model leaves out.

For the energy density, note that

1 mJ/cm² per µm = 10⁻³ J/cm² / (10⁻⁴ cm) = 10 J/cm³.

The maximum is then

w_max = F₀/(eD) = 20/(2.718 · 0.50) · 10 J/cm³ = 147 J/cm³,

which is 0.92 eV/nm³. The top of the same film absorbs αF₀ = 2.0 · 20 · 10 J/cm³ = 400 J/cm³. With 4.96 eV per photon this is about 0.5 absorbed photon per nm³. A constant α therefore requires that the absorbing groups be much more numerous than this, or that nearly all of them still absorb in the same way after an excitation. Otherwise the bleaching treated in part (h) matters at this dose.

Other absorption coefficients give, at the same dose and thickness, these energy densities in J/cm³:

αD = 0.25: top 100, bottom 78
αD = 0.5: top 200, bottom 121
αD = 1: top 400, bottom 147
αD = 2: top 800, bottom 108
αD = 4: top 1600, bottom 29

The top value doubles from line to line, as αF₀ must. The bottom value first rises and then falls. Halving the optimal α leaves 121.3/147.2 = 0.82 of the maximum and doubling it leaves 108.3/147.2 = 0.74, in agreement with the comparison by factors in part (f).

The position of the maximum can be checked without the exponential law. Cut the film into N layers of thickness h = D/N, and let each absorb αh times the mean of the doses entering and leaving it:

F_in − F_out = αh (F_in + F_out)/2.

Collecting the terms in F_out on one side gives

F_out = F_in (1 − αh/2)/(1 + αh/2).

Carrying the dose through 4000 such layers and searching for the α that maximizes the absorption in the last one gives αD = 1.0001. The small excess comes from the finite layer: its average represents the depth of its centre, D − h/2, rather than D. By part (e) the optimum for that depth is α = 1/(D − h/2), or αD ≈ 1 + 1/(2N) = 1.0001. For the layer that ends at half depth, the centre lies at D/2 − h/2 and the same argument gives αD = 2/(1 − 1/N) = 2.0005, which is the value found. The numerical output lists these results.

**(h) Two assumptions are now relaxed, one at a time. First, part of the absorption is useless for the chemistry. Second, the absorber bleaches during exposure. Where does the optimum move?**

*Useless absorption.* Let α = a + b, where a belongs to the photosensitive component and b to the rest of the resist, with b fixed. Both weaken the light, but the useful energy density at the bottom contains a alone as its first factor:

w_a(D) = aF₀ exp[−(a + b)D].

The factor exp(−bD) does not depend on a. What remains is the function of part (c), so the maximum lies at

a = 1/D, with w_a(D) = F₀ exp(−bD)/(eD).

The photosensitive part should still have the coefficient 1/D, and the total is then 1/D + b. The useless absorption cannot be compensated by reducing a; it lowers the attainable maximum by the factor exp(−bD).

*Bleaching.* Suppose that the absorber turns into a transparent product. Let M(z, t) be the fraction not yet converted, I(z, t) the power per area, A the absorption coefficient before exposure, and C a constant that sets the rate of conversion. Then

∂I/∂z = −A M I,
∂M/∂t = −C I M.

Let G(z) be the time integral of I over the exposure, so that G(0) = F₀. The second equation, with M = 1 at the start, gives a final fraction exp(−CG). The absorbed energy density is the time integral of A M I. Since M I = −(1/C) ∂M/∂t, this is

w = (A/C)[1 − exp(−CG)].

Integrating the first equation over time gives dG/dz = −w. Now define y = exp(CG) − 1. Its derivative is

dy/dz = C exp(CG) dG/dz = −A exp(CG)[1 − exp(−CG)] = −Ay,

so y(z) = y₀ exp(−Az), with y₀ = exp(CF₀) − 1. Because exp(−CG) = 1/(1 + y), the energy density at the bottom is

w(D) = (A/C) y/(1 + y), with y = y₀ exp(−AD).

Vary A through the amount of absorber, with C, D and F₀ fixed. Since dy/dA = −Dy, the derivative of ln w(D) = ln A + ln y − ln(1 + y) − ln C is

1/A − D + Dy/(1 + y) = 1/A − D/(1 + y).

It vanishes when

AD = 1 + y₀ exp(−AD).

The left side grows with A and the right side falls, so there is one solution. Below it the derivative is positive and above it negative, which makes it the maximum. The right side exceeds 1, so the best initial coefficient is larger than 1/D: the film becomes more transparent as it is exposed, and the bottom is shadowed less than the initial absorption suggests. For a small dose, CF₀ ≪ 1, y₀ tends to zero and the rule α = 1/D returns.

The rule thus rests on an absorption coefficient that stays constant and on counting all absorbed energy. It also needs the entering dose to be independent of α. If reflection at the top face lets in a fraction T(α), the condition of part (c) becomes

1/α − D + (1/T) dT/dα = 0,

and the optimum stays at 1/D if T is the same for every α under comparison. Light returning from a reflecting substrate adds a second wave, and the energy density must then be computed from the total field.

Values computed for the example and the checks

```
Film thickness D: 0.50 um
Incident dose F0: 20.0 mJ/cm^2
Vacuum wavelength: 250 nm
Optimal alpha = 1/D: 2.000 1/um
Optimal kappa: 0.0398 (dimensionless)
Largest bottom energy density: 147.2 J/cm^3
The same, converted: 0.918 eV/nm^3
Top energy density at optimum: 400.0 J/cm^3
Top/bottom ratio at optimum: 2.718 (dimensionless)
Transmitted fraction at optimum: 0.3679
Absorbed fraction at optimum: 0.6321
Base-ten absorbance at optimum: 0.4343
Table: alpha*D | alpha (1/um) | transmitted fraction | top (J/cm^3) | bottom (J/cm^3)
   0.25 |  0.50 | 0.7788 |   100.0 |   77.9
   0.50 |  1.00 | 0.6065 |   200.0 |  121.3
   1.00 |  2.00 | 0.3679 |   400.0 |  147.2
   2.00 |  4.00 | 0.1353 |   800.0 |  108.3
   4.00 |  8.00 | 0.0183 |  1600.0 |   29.3
Layer model, number of layers: 4000
Layer model, best alpha*D for the bottom: 1.0001
Layer model, best alpha*D for half depth: 2.0005
Layer model, scaled curvature at the peak: -1.0006
Bottom density / maximum, alpha 20 % too low: 0.9771
Bottom density / maximum, alpha 20 % too high: 0.9825
```
